# Density bias from neglecting plasmon dispersion in n-GaAs Raman spectra: a program that tests the result

```python
# Result under test: reading the upper phonon-plasmon mode of n-GaAs with a
# q=0 formula gives n0 = n*F, with F = <w^2/((w-q.v)^2-wq^2)> > 1 for a cold
# Fermi gas when w lies above the single-pair continuum, w > q*vF + wq.
# n: true density; n0: apparent density; q: wavevector; vF: Fermi velocity;
# w: mode frequency; wq = hbar*q^2/(2m); wp: screened plasma frequency.
# Frequencies are in cm^-1, densities in m^-3 and wavevectors in m^-1
# internally. Material inputs are rough typical values.
import numpy as np
from scipy import constants as sc
from scipy.integrate import trapezoid
from scipy.optimize import brentq

hbar, e, eps0, kB = sc.hbar, sc.e, sc.epsilon_0, sc.k
W = 2 * np.pi * sc.c * 100          # rad/s per cm^-1
mass_ratio, eps_inf = 0.067, 10.9
m = mass_ratio * sc.m_e
wL, wT = 294.0, 270.0
n = 1.0e24
wavelength, index, kappa = 532e-9, 4.1, 0.30
q = 4 * np.pi * index / wavelength
mobility, barrier, gap = 0.25, 0.7, 1.51
T_use = 77.0


def fermi_k(density):
    return (3 * np.pi**2 * density)**(1 / 3)


def plasma2(density):
    return density * e**2 / (eps0 * eps_inf * m) / W**2


def pair_scales(density, wavevector):
    qv = hbar * fermi_k(density) * wavevector / m / W
    wq = hbar * wavevector**2 / (2 * m) / W
    return qv, wq


def lattice(w):
    return (w**2 - wL**2) / (w**2 - wT**2)


def apparent_density(w):
    return n * w**2 * lattice(w) / plasma2(n)


def log_part(a):
    ratio = (a + 1) / (a - 1)
    log = np.log(ratio) if np.iscomplexobj(a) else np.log(np.abs(ratio))
    return 2 * a + (1 - a**2) * log


def closed_average(w, density, wavevector):
    # Fermi-sphere average of 1/((w-q.v)^2-wq^2), real part for real w.
    qv, wq = pair_scales(density, wavevector)
    return 3 / (8 * wq * qv) * (log_part((w - wq) / qv)
                               - log_part((w + wq) / qv))


nodes, weights = np.polynomial.legendre.leggauss(140)


def direct_average(w, density, wavevector, alpha=0.0, mu=None, T=0.0):
    # Lindhard sum from band-energy differences; alpha is in 1/J.
    def energy(k2):
        x = hbar**2 * k2 / (2 * m)
        if alpha == 0:
            return x
        return (np.sqrt(1 + 4 * alpha * x) - 1) / (2 * alpha)
    kmax = fermi_k(density) * (1.0 if mu is None else 2.5)
    k = 0.5 * kmax * (nodes + 1)
    wk = 0.5 * kmax * weights
    occupation = np.ones_like(k)
    if mu is not None:
        occupation = 1 / (np.exp((energy(k**2) - mu) / (kB * T)) + 1)
    k2_new = (k[:, None]**2 + wavevector**2
              + 2 * k[:, None] * wavevector * nodes[None, :])
    delta = energy(k2_new) - energy(k**2)[:, None]
    kernel = 2 * delta / ((hbar * W * w)**2 - delta**2)
    angular = 0.5 * (kernel @ weights)
    total = np.sum(wk * k**2 * occupation * angular) / np.pi**2
    return total / density * m / wavevector**2 * W**2


def upper_mode(average, density, wavevector, G=0.0):
    qv, wq = pair_scales(density, wavevector)
    low = max(wL, qv + wq) * (1 + 1e-6)

    def condition(w):
        L = lattice(w)
        return L / (1 - G * L) - plasma2(density) * average(w)
    assert condition(low) < 0 < condition(2500.0)
    return brentq(condition, low, 2500.0, xtol=1e-10)


# Dispersionless inversion against diagonalization of coupled oscillators.
coupling = np.sqrt(plasma2(n) * (wL**2 - wT**2))
matrix = np.array([[wL**2, coupling], [coupling, plasma2(n)]])
w_zero = np.sqrt(np.linalg.eigvalsh(matrix)[-1])
assert abs(apparent_density(w_zero) / n - 1) < 1e-10

# Main example: mode from the direct sum, bias from the q=0 formula,
# compared with F from the closed average.
w_plus = upper_mode(lambda w: direct_average(w, n, q), n, q)
n0 = apparent_density(w_plus)
bias = n0 / n
F = w_plus**2 * closed_average(w_plus, n, q)
qv, wq = pair_scales(n, q)
edge = qv + wq
assert w_plus > edge and w_plus > w_zero and bias > 1
assert abs(F / bias - 1) < 1e-7

# Density recovery, its uniqueness, and the hydrodynamic approximation.
n_back = brentq(lambda d: d * w_plus**2 * closed_average(w_plus, d, q) - n0,
                0.05 * n, n0)
assert abs(n_back / n - 1) < 1e-6
trial = np.linspace(0.05 * n, n0, 200)
assert np.all(np.diff(trial * closed_average(w_plus, trial, q)) > 0)
n_hydro = brentq(lambda d: d / (1 - 0.6 * (pair_scales(d, q)[0] / w_plus)**2)
                 - n0, 0.05 * n, n0)
assert abs(n_hydro - n) < 0.25 * (n0 - n)

# Sign over varied cases above the continuum, and its failure inside it.
rng = np.random.default_rng(4)
for _ in range(30):
    d = 10**rng.uniform(23, 25)
    qq = q * rng.uniform(0.2, 1.5)
    w = sum(pair_scales(d, qq)) * rng.uniform(1.05, 3)
    assert w**2 * direct_average(w, d, qq) > 1
F_inside = (0.3 * edge)**2 * closed_average(0.3 * edge, n, q)
assert F_inside < 1

# Small-q plasmon dispersion and the series of the bias factor.
q_small = q / 20
w_pl = brentq(lambda w: 1 - plasma2(n) * direct_average(w, n, q_small),
              0.9 * np.sqrt(plasma2(n)), 1.2 * np.sqrt(plasma2(n)))
coefficient = (w_pl**2 - plasma2(n)) / pair_scales(n, q_small)[0]**2
assert abs(coefficient - 0.6) < 0.005
qv4, wq4 = pair_scales(n, q / 4)
s4, r4 = qv4 / w_plus, wq4 / w_plus
series = 1 + 0.6 * s4**2 + 3 / 7 * s4**4 + r4**2 * (1 + 2 * s4**2)
assert abs(w_plus**2 * direct_average(w_plus, n, q / 4) - series) < 2e-5
s, r = qv / w_plus, wq / w_plus

# Other densities at the same wavevector.
sweep = []
for d in (0.5e24, 2e24, 4e24):
    wd = upper_mode(lambda w: closed_average(w, d, q), d, q)
    sweep.append((d, wd, apparent_density(wd) / d))
    assert sweep[-1][2] > 1

# Temperature: a superposition of cold responses with different Fermi energies.
EF = hbar**2 * fermi_k(n)**2 / (2 * m)


def thermal_response(T):
    # Energies x and the chemical potential are ratios to the Fermi energy,
    # so that the root solver works with numbers of order one.
    t = kB * T / EF
    x = np.linspace(1e-4, 1 + 40 * t, 12001)
    dens = n * x**1.5

    def weight(mu_ratio):
        return 1 / (4 * t * np.cosh((x - mu_ratio) / (2 * t))**2)
    mu_ratio = brentq(lambda y: trapezoid(weight(y) * dens, x) / n - 1,
                      -10 * t, 1 + t)
    share = weight(mu_ratio) * dens / n
    return (mu_ratio * EF,
            lambda w: trapezoid(share * closed_average(w, dens, q), x))


def occupied_density(mu, T):
    kmax = 2.5 * fermi_k(n)
    k = 0.5 * kmax * (nodes + 1)
    f = 1 / (np.exp((hbar**2 * k**2 / (2 * m) - mu) / (kB * T)) + 1)
    return np.sum(0.5 * kmax * weights * k**2 * f) / np.pi**2


thermal_bias = {}
for T in (T_use, 300.0):
    mu, average = thermal_response(T)
    assert abs(occupied_density(mu, T) / n - 1) < 2e-4
    z = w_plus * (1 + 0.1j)
    direct = direct_average(z, n, q, mu=mu, T=T)
    assert abs(average(z) / direct - 1) < 1e-3
    thermal_bias[T] = apparent_density(upper_mode(average, n, q)) / n
assert bias < thermal_bias[T_use] < thermal_bias[300.0]

# Nonparabolic two-band dispersion, read with the band-edge mass.
alpha = (1 - mass_ratio)**2 / (gap * e)
kane_bias = []
for qq in (q / 50, q):
    wk = upper_mode(lambda w: direct_average(w, n, qq, alpha), n, qq)
    kane_bias.append(apparent_density(wk) / n)
kane_mass = np.sqrt(1 + 4 * alpha * EF)
assert abs(kane_bias[0] * kane_mass - 1) < 2e-3
assert kane_bias[0] < 1 and kane_bias[0] < kane_bias[1] < bias


# Local exchange: kernel from the second derivative of exchange energy.
def exchange_energy(d):
    return (-0.75 * (3 / np.pi)**(1 / 3) * d**(4 / 3)
            * e**2 / (4 * np.pi * eps0 * eps_inf))


h = 1e-3 * n
f_x = (exchange_energy(n + h) - 2 * exchange_energy(n)
       + exchange_energy(n - h)) / h**2
G_x = -f_x * eps0 * eps_inf * q**2 / e**2
assert abs(G_x / (q**2 / (4 * fermi_k(n)**2)) - 1) < 1e-4
w_x = upper_mode(lambda w: closed_average(w, n, q), n, q, G_x)
exchange_bias = apparent_density(w_x) / n
assert 1 < exchange_bias < bias

# Collisions: peak of the number-conserving (Mermin) loss function.
gamma = e / (m * mobility) / W


def damped_response(w, wavevector):
    K = -plasma2(n) * closed_average(w + 1j * gamma, n, wavevector)
    K_static = -plasma2(n) * closed_average(0.0, n, wavevector)
    factor = 1j * gamma / w
    return (1 + factor) * K / (1 + factor * K / K_static)


drude = -plasma2(n) / (w_plus * (w_plus + 1j * gamma))
assert abs(damped_response(w_plus, q / 20) / drude - 1) < 5e-3
grid = np.arange(edge, 700, 0.02)
loss = np.imag(-1 / (lattice(grid) + damped_response(grid, q)))
peak = int(np.argmax(loss))
assert 0 < peak < len(grid) - 1
damped_bias = apparent_density(grid[peak]) / n


# Wavevector spread from absorption, Stokes change, and surface depletion.
def bias_at(wavevector):
    w = upper_mode(lambda x: closed_average(x, n, wavevector), n, wavevector)
    return apparent_density(w) / n


absorption = 4 * np.pi * kappa / wavelength
bias_low, bias_high = bias_at(q - absorption), bias_at(q + absorption)
assert bias_low < bias < bias_high
q_stokes = q * (1 - w_plus * 100 * wavelength / 2)
bias_stokes = bias_at(q_stokes)
eps_static = eps_inf * wL**2 / wT**2
depletion = np.sqrt(2 * eps_static * eps0 * barrier / (e * n))

cm3 = 1e-6
print(f"true electron density: {n*cm3:.3e} cm^-3")
print(f"LO and TO frequencies: {wL:.1f}, {wT:.1f} cm^-1")
print(f"effective mass: {mass_ratio:.3f} m_e; eps_inf: {eps_inf:.1f}")
print(f"laser wavelength: {wavelength*1e9:.0f} nm")
print(f"refractive index: {index:.2f}; extinction: {kappa:.2f}")
print(f"scattering wavevector q: {q*1e-9:.5f} nm^-1")
print(f"Fermi wavevector: {fermi_k(n)*1e-9:.4f} nm^-1")
print(f"Fermi velocity: {hbar*fermi_k(n)/m:.4e} m/s")
print(f"Fermi energy: {EF/e*1e3:.2f} meV")
print(f"screened plasma frequency: {np.sqrt(plasma2(n)):.2f} cm^-1")
print(f"q vF: {qv:.2f} cm^-1; wq: {wq:.2f} cm^-1")
print(f"continuum edge: {edge:.2f} cm^-1")
print(f"upper mode at q=0: {w_zero:.2f} cm^-1")
print(f"upper mode at finite q: {w_plus:.2f} cm^-1")
print(f"upper mode energy: {hbar*W*w_plus/e*1e3:.3f} meV")
print(f"upward mode shift: {w_plus-w_zero:.2f} cm^-1")
print(f"lattice term L at upper mode: {lattice(w_plus):.5f}")
print(f"apparent density n0: {n0*cm3:.4e} cm^-3 = {n0:.4e} m^-3")
print(f"bias n0/n: {bias:.4f}; overestimate: {100*(bias-1):.2f} %")
print(f"closed-form factor F: {F:.4f}")
print(f"s = q vF/w: {s:.4f}; r = wq/w: {r:.4f}")
print(f"series term 3s^2/5: {0.6*s**2:.4f}")
print(f"series term 3s^4/7: {3/7*s**4:.4f}")
print(f"series term r^2(1+2s^2): {r**2*(1+2*s**2):.4f}")
print(f"small-q dispersion coefficient: {coefficient:.4f}")
print(f"real part of F inside continuum at 0.3 edge: {F_inside:.4f}")
print(f"density recovered with full F: {n_back*cm3:.4e} cm^-3")
print(f"density recovered hydrodynamically: {n_hydro*cm3:.4e} cm^-3")
for d, wd, ratio in sweep:
    print(f"n={d*cm3:.1e} cm^-3: mode {wd:.2f} cm^-1, n0/n {ratio:.4f}")
for T, ratio in thermal_bias.items():
    print(f"n0/n at {T:.0f} K: {ratio:.4f}; kT/EF: {kB*T/EF:.4f}")
print(f"band gap input: {gap:.2f} eV; alpha: {alpha*e:.4f} eV^-1")
print(f"nonparabolic optical mass ratio to band edge: {kane_mass:.4f}")
print(f"nonparabolic n0/n at q/50: {kane_bias[0]:.4f}")
print(f"nonparabolic n0/n at q: {kane_bias[1]:.4f}")
print(f"nonparabolic dispersion factor: {kane_bias[1]/kane_bias[0]:.4f}")
print(f"exchange factor G: {G_x:.5f}; n0/n: {exchange_bias:.4f}")
print(f"mobility: {mobility*1e4:.0f} cm2/Vs; damping: {gamma:.2f} cm^-1")
print(f"damped loss peak: {grid[peak]:.2f} cm^-1; n0/n: {damped_bias:.4f}")
print(f"absorption half-width of q: {absorption*1e-9:.5f} nm^-1")
print(f"n0/n at q minus, plus half-width: {bias_low:.4f}, {bias_high:.4f}")
print(f"Stokes-corrected q: {q_stokes*1e-9:.5f} nm^-1")
print(f"n0/n at Stokes-corrected q: {bias_stokes:.4f}")
print(f"surface barrier: {barrier:.2f} V; depletion: {depletion*1e9:.1f} nm")
print(f"optical probing depth: {1/(2*absorption)*1e9:.1f} nm")
print("all assertions hold")
```

Running it gives:

```
true electron density: 1.000e+18 cm^-3
LO and TO frequencies: 294.0, 270.0 cm^-1
effective mass: 0.067 m_e; eps_inf: 10.9
laser wavelength: 532 nm
refractive index: 4.10; extinction: 0.30
scattering wavevector q: 0.09685 nm^-1
Fermi wavevector: 0.3094 nm^-1
Fermi velocity: 5.3455e+05 m/s
Fermi energy: 54.42 meV
screened plasma frequency: 350.46 cm^-1
q vF: 274.83 cm^-1; wq: 43.02 cm^-1
continuum edge: 317.85 cm^-1
upper mode at q=0: 386.37 cm^-1
upper mode at finite q: 435.60 cm^-1
upper mode energy: 54.007 meV
upward mode shift: 49.23 cm^-1
lattice term L at upper mode: 0.88415
apparent density n0: 1.3659e+18 cm^-3 = 1.3659e+24 m^-3
bias n0/n: 1.3659; overestimate: 36.59 %
closed-form factor F: 1.3659
s = q vF/w: 0.6309; r = wq/w: 0.0988
series term 3s^2/5: 0.2388
series term 3s^4/7: 0.0679
series term r^2(1+2s^2): 0.0175
small-q dispersion coefficient: 0.6002
real part of F inside continuum at 0.3 edge: -0.3119
density recovered with full F: 1.0000e+18 cm^-3
density recovered hydrodynamically: 1.0326e+18 cm^-3
n=5.0e+17 cm^-3: mode 345.81 cm^-1, n0/n 1.3827
n=2.0e+18 cm^-3: mode 580.65 cm^-1, n0/n 1.3022
n=4.0e+18 cm^-3: mode 790.63 cm^-1, n0/n 1.2412
n0/n at 77 K: 1.4000; kT/EF: 0.1219
n0/n at 300 K: 1.7026; kT/EF: 0.4750
band gap input: 1.51 eV; alpha: 0.5765 eV^-1
nonparabolic optical mass ratio to band edge: 1.0609
nonparabolic n0/n at q/50: 0.9427
nonparabolic n0/n at q: 1.2542
nonparabolic dispersion factor: 1.3304
exchange factor G: 0.02450; n0/n: 1.3438
mobility: 2500 cm2/Vs; damping: 55.75 cm^-1
damped loss peak: 433.43 cm^-1; n0/n: 1.3494
absorption half-width of q: 0.00709 nm^-1
n0/n at q minus, plus half-width: 1.3061, 1.4337
Stokes-corrected q: 0.09572 nm^-1
n0/n at Stokes-corrected q: 1.3559
surface barrier: 0.70 V; depletion: 31.6 nm
optical probing depth: 70.6 nm
all assertions hold
```
